**Collision rate of trimethylaluminium with a surface site**

The program evaluates \(\nu=PA/\sqrt{2\pi mkT}\), where \(P\) is the partial pressure, \(A\) the site area, \(m\) the molecular mass, \(k\) Boltzmann's constant and \(T\) the gas temperature. For 0.1 torr, 473 K and 0.1 nm² it gives \(1.902\times10^4\) collisions per second. It asserts that the formulas for the flux, the mean speed and a half-dimer mixture agree with numerical integration of the Maxwell distribution. It also follows a random ballistic gas to a finite patch and asserts that the number of hits agrees with the flux formula within four standard deviations; the output shows 11641 hits against 11504 expected. Further assertions confirm that the nearest power of ten is \(10^4\) for pure monomer and for pure dimer, and \(10^5\) if the factor 1/4 is left out. For a model reaction probability \(s=0.001\), a simulation of individual collisions with 2000 sites tests the coverage law \(\theta=1-e^{-s\nu t}\), where \(\theta\) is the reacted fraction and \(t\) the time. The simulated coverages are 0.638 and 0.993, against 0.632 and 0.990 from the law, within the asserted statistical tolerance.

## Numerical check

```python
"""Collision rate of trimethylaluminium (TMA) gas with one surface site.
Result under test: rate = P*A/sqrt(2*pi*m*k*T), of order 1e4 per second for
P = 0.1 torr, T = 473 K, A = 0.1 nm^2.
P: TMA partial pressure, A: site area, m: molecular mass, T: gas temperature,
k: Boltzmann constant. Also tested: coverage = 1 - exp(-s*rate*t), where s is
the reaction probability per collision with a free site.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.k
pressure_torr = 0.1
pressure = pressure_torr * const.torr
temperature = 473.0
cold_temperature = 300.0
area_nm2 = 0.1
area = area_nm2 * 1e-18
molar_mass = 26.982 + 3 * 12.011 + 9 * 1.008      # Al(CH3)3, g/mol
mass = molar_mass * 1e-3 / const.N_A
reaction_probability = 1e-3                      # round model parameter


def flux_formula(p, m, temp):
    return p / np.sqrt(2 * np.pi * m * k * temp)


def flux_by_quadrature(p, m, temp):
    """Density times the integral of normal speed over incoming molecules."""
    width = np.sqrt(k * temp / m)
    integral = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                    0, np.inf)[0]
    return p / (k * temp) * width * integral


density = pressure / (k * temperature)
mean_speed = np.sqrt(8 * k * temperature / (np.pi * mass))
flux = flux_formula(pressure, mass, temperature)
rate = flux * area
rate_dimer = flux_formula(pressure, 2 * mass, temperature) * area
rate_cold = flux_formula(pressure, mass, cold_temperature) * area

# Maxwell distribution integrated numerically against the closed formulas
flux_num = flux_by_quadrature(pressure, mass, temperature)
assert abs(flux_num / flux - 1) < 1e-7
speed_integral = quad(lambda u: np.sqrt(2/np.pi) * u**3 * np.exp(-u*u/2),
                      0, np.inf)[0]
speed_num = np.sqrt(k * temperature / mass) * speed_integral
assert abs(speed_num / mean_speed - 1) < 1e-7
assert abs(flux_num / (density * mean_speed / 4) - 1) < 1e-7

# Half of the pressure from dimers: species integrated separately
x = 0.5
mixture_num = area * (flux_by_quadrature((1-x)*pressure, mass, temperature)
                      + flux_by_quadrature(x*pressure, 2*mass, temperature))
mixture_formula = rate * ((1 - x) + x / np.sqrt(2))
assert abs(mixture_num / mixture_formula - 1) < 1e-7

# Ballistic gas above a unit square patch; thermal velocity width is 1.
# The box holds every molecule slower than 6 widths that can hit in time.
rng = np.random.default_rng(12345)
molecules = 2_000_000
duration = 0.2
reach = 6 * duration
side = 1 + 2 * reach
height = rng.uniform(0, reach, molecules)
v_normal = rng.standard_normal(molecules)
arrives = (v_normal < 0) & (height < -v_normal * duration)
flight_time = height[arrives] / -v_normal[arrives]
on_patch = np.ones(flight_time.size, dtype=bool)
for axis in range(2):
    start = rng.uniform(-reach, 1 + reach, flight_time.size)
    landing = start + rng.standard_normal(flight_time.size) * flight_time
    on_patch &= (landing >= 0) & (landing < 1)
hits_counted = int(on_patch.sum())
hits_expected = molecules / (side**2 * reach) * duration / np.sqrt(2*np.pi)
assert abs(hits_counted - hits_expected) < 4 * np.sqrt(hits_expected)

# Order of magnitude: nearest power of ten, also for a pure dimer gas
assert round(np.log10(flux_num * area)) == 4
assert round(np.log10(rate_dimer)) == 4
rate_without_quarter = density * mean_speed * area
assert round(np.log10(rate_without_quarter)) == 5

# Self-limiting coverage: individual collisions with random sites
time_constant = 1 / (reaction_probability * rate)
time_99 = np.log(100) * time_constant
collisions_99 = rate * time_99
sites = 2000
total_hits = int(round(sites * collisions_99))
target = rng.integers(0, sites, total_hits)
reactive = rng.random(total_hits) < reaction_probability
coverages = []
for t in (time_constant, time_99):
    n_hits = min(total_hits, int(round(sites * rate * t)))
    filled = np.unique(target[:n_hits][reactive[:n_hits]]).size / sites
    law = 1 - np.exp(-reaction_probability * rate * t)
    assert abs(filled - law) < 4 * np.sqrt(law * (1 - law) / sites)
    coverages.append((filled, law))

print(f"TMA partial pressure: {pressure_torr:.1f} torr = {pressure:.2f} Pa")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Site area: {area_nm2:.1f} nm^2")
print(f"TMA monomer molar mass: {molar_mass:.2f} g/mol")
print(f"TMA monomer mass: {mass:.4e} kg")
print(f"Thermal energy kT: {k*temperature:.4e} J")
print(f"Number density: {density:.3e} m^-3")
print(f"Mean speed: {mean_speed:.1f} m/s")
print(f"Flux from formula: {flux:.4e} m^-2 s^-1")
print(f"Flux from quadrature: {flux_num:.4e} m^-2 s^-1")
print(f"Collision rate per site: {rate:.3e} s^-1")
print(f"Mean time between collisions: {1e6/rate:.1f} microseconds")
print(f"Rate if the factor 1/4 is left out: {rate_without_quarter:.3e} s^-1")
print(f"Rate for pure dimer, same pressure: {rate_dimer:.3e} s^-1")
print(f"Rate for half the pressure from dimer: {mixture_num:.3e} s^-1")
print(f"Rate for gas at {cold_temperature:.0f} K, same pressure: "
      f"{rate_cold:.3e} s^-1")
print(f"Ballistic gas, molecules sampled: {molecules}")
print(f"Ballistic gas, hits counted: {hits_counted}")
print(f"Ballistic gas, hits expected: {hits_expected:.0f}")
print(f"Model reaction probability: {reaction_probability:.3f}")
print(f"Coverage time constant: {1e3*time_constant:.1f} ms")
print(f"Time to 99 % coverage: {1e3*time_99:.0f} ms")
print(f"Collisions per site to 99 % coverage: {collisions_99:.0f}")
print(f"Sites in coverage simulation: {sites}")
print(f"Coverage after one time constant, simulated: {coverages[0][0]:.3f}")
print(f"Coverage after one time constant, law: {coverages[0][1]:.3f}")
print(f"Coverage at the 99 % time, simulated: {coverages[1][0]:.3f}")
print(f"Coverage at the 99 % time, law: {coverages[1][1]:.3f}")
print("OK")
```

Output:

```
TMA partial pressure: 0.1 torr = 13.33 Pa
Gas temperature: 473 K
Site area: 0.1 nm^2
TMA monomer molar mass: 72.09 g/mol
TMA monomer mass: 1.1970e-25 kg
Thermal energy kT: 6.5305e-21 J
Number density: 2.042e+21 m^-3
Mean speed: 372.7 m/s
Flux from formula: 1.9023e+23 m^-2 s^-1
Flux from quadrature: 1.9023e+23 m^-2 s^-1
Collision rate per site: 1.902e+04 s^-1
Mean time between collisions: 52.6 microseconds
Rate if the factor 1/4 is left out: 7.609e+04 s^-1
Rate for pure dimer, same pressure: 1.345e+04 s^-1
Rate for half the pressure from dimer: 1.624e+04 s^-1
Rate for gas at 300 K, same pressure: 2.389e+04 s^-1
Ballistic gas, molecules sampled: 2000000
Ballistic gas, hits counted: 11641
Ballistic gas, hits expected: 11504
Model reaction probability: 0.001
Coverage time constant: 52.6 ms
Time to 99 % coverage: 242 ms
Collisions per site to 99 % coverage: 4605
Sites in coverage simulation: 2000
Coverage after one time constant, simulated: 0.638
Coverage after one time constant, law: 0.632
Coverage at the 99 % time, simulated: 0.993
Coverage at the 99 % time, law: 0.990
OK
```
